Use Hartree atomic units. The nuclei are clamped a distance $R$ apart, the electrons are nonrelativistic, all forces are Coulomb forces between point charges, and there is no external field. $T$ is the expectation value of the electronic kinetic energy, $V$ that of the whole potential energy including nuclear repulsion, and $E(R)=T+V$.

## Part (a)

**Question.** By scaling the wavefunction of an $N$-electron diatomic, find the relation between $T$, $V$, $R$ and $dE/dR$ for an isolated bound state. When does an approximate wavefunction obey it?

**Answer.** Put the nuclei on an axis at $\pm R/2$. Let $\psi_R$ be the normalized eigenstate at separation $R$, assumed to vary smoothly with $R$. Take the state belonging to separation $\lambda R$ and shrink it by the factor $\lambda$:

$$\phi_\lambda(\mathbf r_1,\dots,\mathbf r_N)=\lambda^{3N/2}\,\psi_{\lambda R}(\lambda\mathbf r_1,\dots,\lambda\mathbf r_N).$$

Spins are unaffected. Substitute $\mathbf s_i=\lambda\mathbf r_i$ in the expectation values taken with the Hamiltonian $H_R$.

- The volume element supplies $\lambda^{-3N}$, which cancels the squared prefactor, so $\phi_\lambda$ is normalized.
- Each gradient gives a factor $\lambda$, so the kinetic energy is $\lambda^2T(\lambda R)$.
- Every distance at separation $R$ is $1/\lambda$ times the corresponding distance at separation $\lambda R$. This includes the internuclear distance, so the potential energy is $\lambda V(\lambda R)$.

Hence

$$W(\lambda)=\langle\phi_\lambda|H_R|\phi_\lambda\rangle=\lambda^2T(\lambda R)+\lambda V(\lambda R).$$

At $\lambda=1$, $\phi_\lambda$ is the eigenstate $\psi_R$. There

$$W'(1)=2\,\mathrm{Re}\langle\partial_\lambda\phi|H_R|\psi_R\rangle=E\,\frac{d}{d\lambda}\langle\phi_\lambda|\phi_\lambda\rangle=0,$$

because the norm is constant. Differentiating the explicit form of $W$ gives $2T+V+R(T'+V')=0$, that is,

$$\boxed{2T+V+R\frac{dE}{dR}=0.}$$

The eigenvalue equation was needed only to obtain $W'(1)=0$. An approximate function therefore obeys the relation if it is stationary within a trial family that contains all the scaled functions $\phi_\lambda$ near $\lambda=1$.

Since $2T+V=T+E$, the relation gives

$$T=-E-R\frac{dE}{dR},\qquad V=2E+R\frac{dE}{dR}.$$

At equilibrium $2T+V=0$. The same holds for separated atoms if $dE/dR$ falls off faster than $1/R$.

## Part (b)

**Question.** For H$_2^+$ take $\psi=(a+b)/\sqrt{2(1+S)}$, where $a=(\zeta^3/\pi)^{1/2}e^{-\zeta r_a}$, $b$ is the same function on the other nucleus, and $S=\langle a|b\rangle$. Find $T$ and $V$ as functions of $\zeta$ and $w=\zeta R$.

**Answer.** For two-centre products use $\mu=(r_a+r_b)/R\ge1$ and $\nu=(r_a-r_b)/R\in[-1,1]$, with volume element $(R^3/8)(\mu^2-\nu^2)\,d\mu\,d\nu\,d\varphi$. The integrals over $\mu$ from 1 to infinity are

$$\int e^{-w\mu}d\mu=\frac{e^{-w}}w,\quad
\int\mu e^{-w\mu}d\mu=e^{-w}\Big(\frac1w+\frac1{w^2}\Big),\quad
\int\mu^2e^{-w\mu}d\mu=e^{-w}\Big(\frac1w+\frac2{w^2}+\frac2{w^3}\Big).$$

The overlap is

$$S=\frac{w^3}{4}\int_1^\infty\! e^{-w\mu}\Big(2\mu^2-\frac23\Big)d\mu=e^{-w}\Big(1+w+\frac{w^2}3\Big).$$

Define $k$ by $\langle a|1/r_a|b\rangle=\zeta k$. With $r_a=R(\mu+\nu)/2$, the factor $(\mu^2-\nu^2)/r_a$ becomes $2(\mu-\nu)/R$. The term in $\nu$ integrates to zero, leaving

$$\zeta k=\frac{\zeta^3R^2}{2}\int_1^\infty2\mu e^{-w\mu}d\mu,\qquad k=e^{-w}(1+w).$$

Define $j$ by $\langle a|1/r_b|a\rangle=\zeta j$. This is the potential of a spherical charge cloud at distance $R$ from its centre. The charge inside $R$ acts as if at the centre, and each outer shell contributes its charge divided by its radius:

$$\zeta j=4\zeta^3\left[\frac1R\int_0^R r^2e^{-2\zeta r}dr+\int_R^\infty re^{-2\zeta r}dr\right].$$

The first term in the bracket, multiplied by $4\zeta^3$, is $1/R-e^{-2w}(2\zeta^2R+2\zeta+1/R)$. The second is $e^{-2w}(2\zeta^2R+\zeta)$. Their sum gives

$$j=\frac1w-e^{-2w}\Big(1+\frac1w\Big).$$

For the kinetic energy, $-\tfrac12\nabla^2a=(-\zeta^2/2+\zeta/r_a)a$. Since $\langle a|1/r_a|a\rangle=4\zeta^3\int_0^\infty re^{-2\zeta r}dr=\zeta$, the diagonal element is $\zeta^2/2$. The off-diagonal element is $\zeta^2(k-S/2)$. By symmetry $T$ is their sum divided by $1+S$:

$$T=\zeta^2t(w),\qquad t=\frac{1-S+2k}{2(1+S)}.$$

The expectation value of $1/r_a+1/r_b$ is $[2\zeta(1+j)+4\zeta k]/[2(1+S)]$. With nuclear repulsion $1/R=\zeta/w$,

$$V=\zeta v(w),\qquad v=-\frac{1+j+2k}{1+S}+\frac1w.$$

## Part (c)

**Question.** Evaluate $2T+V+R(\partial E/\partial R)_\zeta$ for arbitrary $\zeta$. What follows if $\zeta$ is optimized at each $R$, and what if it is held fixed?

**Answer.** From $E=\zeta^2t(\zeta R)+\zeta v(\zeta R)$,

$$\Big(\frac{\partial E}{\partial R}\Big)_\zeta=\zeta^3t'+\zeta^2v',\qquad
\Big(\frac{\partial E}{\partial\zeta}\Big)_R=2\zeta t+v+R(\zeta^2t'+\zeta v').$$

Multiplying the second equation by $\zeta$ and using the first gives

$$2T+V+R\Big(\frac{\partial E}{\partial R}\Big)_\zeta=\zeta\Big(\frac{\partial E}{\partial\zeta}\Big)_R.$$

The virial defect is thus the response of the energy to the exponent. For an optimized exponent $\zeta(R)$ the right side is zero, and

$$\frac{dE}{dR}=\Big(\frac{\partial E}{\partial R}\Big)_\zeta+\Big(\frac{\partial E}{\partial\zeta}\Big)_R\frac{d\zeta}{dR}=\Big(\frac{\partial E}{\partial R}\Big)_\zeta,$$

so the theorem holds. At fixed $\zeta$ the slope of the curve is also $(\partial E/\partial R)_\zeta$, but the theorem fails wherever that $\zeta$ is not stationary.

The derivatives needed for numbers are

$$S'=-\frac{w(1+w)}3e^{-w},\quad k'=-we^{-w},\quad j'=-\frac1{w^2}+e^{-2w}\Big(2+\frac2w+\frac1{w^2}\Big).$$

Writing $t=-\tfrac12+(1+k)/(1+S)$ and applying the quotient rule,

$$t'=\frac{k'}{1+S}-\frac{(1+k)S'}{(1+S)^2},\qquad
v'=-\frac{j'+2k'}{1+S}+\frac{(1+j+2k)S'}{(1+S)^2}-\frac1{w^2}.$$

## Part (d)

**Question.** Compare $\zeta=1$ with the optimal exponent at $R=2$ bohr, then at other separations.

**Answer.** For $\zeta=1$, $w=2$ and $S=0.586453$, $j=0.472527$, $k=0.406006$. Therefore

$$T=\frac{1-0.586453+0.812012}{2(1.586453)}=0.38626,\qquad
V=-\frac{2.284539}{1.586453}+0.5=-0.94003$$

in hartree. The slope is $t'+v'=-0.019406-0.034398=-0.05380$ hartree/bohr. The virial sum is

$$2(0.38626)-0.94003+2(-0.05380)=-0.2751\ \text{hartree}.$$

It is negative, so increasing $\zeta$ from 1 lowers the energy: the orbital is too diffuse.

Minimizing the energy at $R=2$ bohr gives $\zeta=1.2387$ bohr$^{-1}$, where $t=0.382649$ and $v=-0.947472$. Then $T=\zeta^2t=0.58713$ and $V=\zeta v=-1.17363$ hartree, so $2T+V=0.00062$ hartree. The other term is $R\,dE/dR=-0.00062$ hartree, and the sum vanishes to the digits shown.

This separation is close to equilibrium, where both terms are small. Other separations test the balance more severely. In the table, energies are in hartree, and $R\,dE/dR$ comes from finite differences of the minimized energy curve.

| $R$ (bohr) | optimal $\zeta$ (bohr$^{-1}$) | $2T+V$ | $R\,dE/dR$ | sum at $\zeta=1$ |
|---|---|---|---|---|
| 1 | 1.538 | 0.5080 | −0.5080 | −0.5865 |
| 3 | 1.095 | −0.0897 | 0.0897 | −0.1129 |
| 4 | 1.028 | −0.0916 | 0.0916 | −0.0331 |
| 6 | 0.995 | −0.0426 | 0.0426 | 0.0052 |

The sum at $\zeta=1$ changes sign at $R=5.16$ bohr, the one sign change found in a scan from 0.5 to 12 bohr. There the optimal exponent happens to equal 1. Agreement at a single separation therefore does not show that a fixed-exponent curve obeys the theorem.

## Part (e)

**Question.** Compare the equilibrium points. What does the fixed exponent do to the energy balance of the bond, and does $2T+V=0$ establish that a function is exact or that a geometry is an equilibrium?

**Answer.** The results, in hartree unless marked, are as follows.

| Function | $R$ (bohr) | $T$ | $V$ | $E$ |
|---|---|---|---|---|
| $\zeta=1$ | 2.493 | 0.3827 | −0.9475 | −0.5648 |
| optimal $\zeta$ | 2.003 | 0.5865 | −1.1730 | −0.5865 |
| converged basis | 1.997 | 0.6026 | −1.2053 | −0.6026 |

The separated system, a hydrogen atom and a proton, has $T=0.5$ and $V=-1$. With $\zeta=1$, bonding appears to lower $T$ by 0.117 and raise $V$ by 0.052 hartree. With the optimal exponent, $T$ rises by 0.087 and $V$ falls by 0.173 hartree. The theorem requires the second pattern: at equilibrium $T=-E$, so $T$ rises by the binding energy and $V$ falls by twice that amount. The fixed exponent gets both signs wrong, although it does predict a bond.

The binding energies are 0.0648 hartree (1.76 eV), 0.0865 hartree (2.35 eV) and 0.1026 hartree (2.79 eV), in the order of the table. The converged calculation solves the clamped-nuclei, nonrelativistic problem numerically; it omits nuclear motion and relativity. The optimized LCAO function satisfies the theorem, yet its energy lies 0.016 hartree above this reference. The theorem is necessary for an exact state but not sufficient.

Nor does $2T+V=0$ identify an equilibrium by itself. Scale the $\zeta=1$ equilibrium, electrons and nuclei together, by $\lambda$. Its energy becomes $\lambda^2T+\lambda V$, which is smallest where $2\lambda T+V=0$:

$$\lambda=-\frac{V}{2T}=\frac{0.94754}{2(0.38270)}=1.238,\qquad
E=-\frac{V^2}{4T}=-0.5865\ \text{hartree}.$$

The scaled kinetic and potential energies satisfy $2(\lambda^2T)+\lambda V=0$. The new separation is $2.4928/1.238=2.014$ bohr, but the slope there at fixed exponent is 0.0014 hartree/bohr, not zero. By part (c), $\zeta(\partial E/\partial\zeta)_R$ then equals $R$ times this slope, so the exponent is not optimal for that separation. One scaling recovers nearly all the energy of the full optimization without reaching its minimum.

## Part (f)

**Question.** Express the theorem for H$_2^+$ through the electron density $n$.

**Answer.** The ground-state function can be taken real and positive, so $n=\psi^2$ and $\nabla n=2\psi\nabla\psi$. Hence $|\nabla n|^2/(8n)=\tfrac12|\nabla\psi|^2$, and $T$ is the von Weizsäcker functional. A single electron has no electron–electron repulsion, so

$$2\int\frac{|\nabla n|^2}{8n}\,d^3r-\int n\Big(\frac1{r_a}+\frac1{r_b}\Big)d^3r+\frac1R+R\frac{dE}{dR}=0.$$

This is a condition on the density and the energy curve together. For several interacting electrons, $T$ is in general not the von Weizsäcker functional, and $V$ also contains their repulsion.

The accompanying numerical check compares the closed forms with two-centre quadrature and tests the theorem on both the optimized LCAO curve and the converged one.

## Output of the numerical check

The program is published apart. Its output:

```
H2+, Hartree atomic units (energies hartree, lengths bohr)
R=2 bohr, fixed zeta = 1.00000 1/bohr, w = 2.00000
  S = 0.586453, j = 0.472527, k = 0.406006 (no unit)
  t = 0.386258, v = -0.940029 (no unit)
  t' = -0.019406, v' = -0.034398 (no unit)
  T = 0.386258, V = -0.940029, E = -0.553771 hartree
  dE/dR at fixed zeta = -0.053804 hartree/bohr
  2T+V = -0.167514, R dE/dR = -0.107609 hartree
  virial sum = -0.275123 hartree
R=2 bohr, optimal zeta = 1.23870 1/bohr, w = 2.47740
  S = 0.463739, j = 0.393755, k = 0.291968 (no unit)
  t = 0.382649, v = -0.947472 (no unit)
  t' = 0.003284, v' = -0.004269 (no unit)
  T = 0.587126, V = -1.173632, E = -0.586506 hartree
  dE/dR at fixed zeta = -0.000310 hartree/bohr
  2T+V = 0.000620, R dE/dR = -0.000620 hartree
  virial sum = 0.000000 hartree
Optimized exponent; last column: virial sum at zeta=1
R/bohr zeta*bohr T V RdE/dR fixed-sum (hartree)
1.0 1.53794 0.948979 -1.389977 -0.507981 -0.586456
2.0 1.23870 0.587126 -1.173632 -0.000620 -0.275123
3.0 1.09488 0.474717 -1.039165 0.089731 -0.112883
4.0 1.02831 0.445771 -0.983106 0.091563 -0.033080
6.0 0.99509 0.466442 -0.975522 0.042639 0.005222
largest optimized virial sum = 4.1e-08 hartree
fixed-sum sign changes, R=0.5 to 12 bohr: 1
fixed sum vanishes at R = 5.1625 bohr
Equilibrium, fixed zeta: R = 2.4928 bohr = 1.3191 angstrom
  T = 0.38270, V = -0.94754, E = -0.56483 hartree
  2T+V = -0.18213 hartree, -V/T = 2.47589
  binding energy = 0.06483 hartree = 1.764 eV
Equilibrium, optimal zeta: R = 2.0033 bohr = 1.0601 angstrom
  T = 0.58651, V = -1.17301, E = -0.58651 hartree
  2T+V = -0.00000 hartree, -V/T = 2.00000
  binding energy = 0.08651 hartree = 2.354 eV
Equilibrium, converged basis: R = 1.9972 bohr = 1.0569 angstrom
  T = 0.60263, V = -1.20527, E = -0.60263 hartree
  2T+V = -0.00000 hartree, -V/T = 2.00000
  binding energy = 0.10263 hartree = 2.793 eV
optimal zeta at its equilibrium = 1.23803 1/bohr
w at global minimum = 2.4801 (no unit)
Rescaled fixed equilibrium: factor = 1.23795
  R = 2.0137 bohr, E = -0.58650 hartree
  slope at fixed exponent = 0.00143 hartree/bohr
tests ok
```
